**False low-field peaks from a wrong Mössbauer line ratio**

The program recovers a hyperfine-field distribution P(B) from a simulated 57Fe sextet by nonnegative least squares with a curvature penalty. The line areas are 3:x:1:1:x:3, B0 is the mean field, and a1 and a2 are the velocity slopes of the outer and middle lines. Assuming too small an x creates a false peak near (a2/a1)B0. The program asserts that the line positions and areas agree with diagonalization in a tilted field, that the fit satisfies its optimality conditions, and that a signed replica distribution reproduces the true spectrum with the wrong x. It also asserts that the false peak follows the main field and that positivity raises chi-squared for the wrong ratio. For a 25 T distribution with true x = 3, fitting with x = 2 gives a false peak at 14.5 T, with 12.4% of the area between 10 and 18 T. A scan of x in steps of 0.25 has its lowest chi-squared at x = 3.

## Numerical verification

```python
"""
Result under test: a hyperfine-field distribution P(B) is recovered from a
57Fe magnetic sextet by nonnegative least squares with a curvature penalty.
If the assumed middle-line ratio x in 3:x:1:1:x:3 is smaller than the true x,
a false peak appears near (a2/a1)*B0, where a1 and a2 are the velocity slopes
of the outer and middle lines and B0 is the mean field.
g(B) = total absorption area * P(B); lam = smoothing strength;
velocities are in mm/s and fields in T.
"""
import numpy as np
from math import comb
from scipy import constants as const
from scipy.optimize import nnls
from scipy.special import voigt_profile
from sympy import Rational
from sympy.physics.quantum.cg import CG

# Rounded nuclear inputs: moments in nuclear magnetons, energy in keV.
mu_ground, mu_excited, gamma_kev = 0.090, -0.155, 14.4
mu_n = const.physical_constants["nuclear magneton"][0]
speed_per_joule = const.c * 1e3 / (gamma_kev * 1e3 * const.e)
unit_slope = mu_n * speed_per_joule
a1 = unit_slope * (mu_ground - mu_excited)
a2 = unit_slope * (mu_ground - mu_excited / 3)
a3 = unit_slope * (mu_ground + mu_excited / 3)
slopes = np.array([-a1, -a2, -a3, a3, a2, a1])
r2, r3 = a2 / a1, a3 / a1


def line_weights(x):
    return np.array([3, x, 1, 1, x, 3]) / (8 + 2 * x)


def spin_matrices(j):
    m = np.arange(j, -j - 1, -1)
    raising = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return (raising + raising.T) / 2, np.diag(m)


# Positions and areas from full diagonalization, photon along z, tilted field.
x_true, x_low, x_high = 3.0, 2.0, 4.0
theta = np.arccos(np.sqrt((4 - x_true) / (4 + x_true)))
test_field = 25.0
levels = []
for spin, moment in ((0.5, mu_ground), (1.5, mu_excited)):
    jx, jz = spin_matrices(spin)
    hamiltonian = -moment / spin * test_field * (
        np.sin(theta) * jx + np.cos(theta) * jz)
    levels.append(np.linalg.eigh(hamiltonian))
(energy_g, states_g), (energy_e, states_e) = levels
half = Rational(1, 2)
dipole = {}
for q in (-1, 0, 1):
    dipole[q] = np.array([[float(CG(half, mg * half, 1, q, 3 * half,
                                    me * half).doit())
                           for mg in (1, -1)] for me in (3, 1, -1, -3)])
dipole_x = (dipole[-1] - dipole[1]) / np.sqrt(2)
dipole_y = 1j * (dipole[-1] + dipole[1]) / np.sqrt(2)
strength = sum(abs(states_e.conj().T @ d @ states_g) ** 2
               for d in (dipole_x, dipole_y))
position = unit_slope * (energy_e[:, None] - energy_g[None, :])
allowed = strength > 1e-10
order = np.argsort(position[allowed])
found_position = position[allowed][order]
found_area = strength[allowed][order] / strength.sum()
assert len(found_position) == 6
assert np.allclose(found_position, slopes * test_field, atol=1e-10)
assert np.allclose(found_area, line_weights(x_true), atol=1e-10)

# Model spectrum and discretized kernel.
n_channels, linewidth = 256, 0.25
velocity = np.linspace(-8, 8, n_channels)
field_step = 0.5
fields = np.arange(0, 45 + field_step / 2, field_step)
mean_field, field_sd = 25.0, 2.5
total_area, baseline = 0.30, 250000


def gaussian_spectrum(center, sd, x):
    return sum(w * voigt_profile(velocity - s * center, abs(s) * sd,
                                 linewidth / 2)
               for w, s in zip(line_weights(x), slopes))


def kernel(x):
    result = np.zeros((n_channels, len(fields)))
    for w, s in zip(line_weights(x), slopes):
        offset = velocity[:, None] - s * fields[None, :]
        result += w * (linewidth / (2 * np.pi)) / (
            offset ** 2 + (linewidth / 2) ** 2)
    return result * field_step


true_density = np.exp(-0.5 * ((fields - mean_field) / field_sd) ** 2) / (
    field_sd * np.sqrt(2 * np.pi))
clean = total_area * gaussian_spectrum(mean_field, field_sd, x_true)
kernel_error = np.max(abs(total_area * kernel(x_true) @ true_density - clean))
assert kernel_error < 1e-5

counts = np.random.default_rng(7).poisson(baseline * (1 - clean))
absorption = 1 - counts / baseline
sigma = np.sqrt(counts) / baseline
second_difference = np.diff(np.eye(len(fields)), n=2, axis=0)


def stacked_problem(data, x, lam):
    penalty = np.sqrt(lam * field_step) / field_step ** 2 * second_difference
    matrix = np.vstack((kernel(x) / sigma[:, None], penalty))
    target = np.concatenate((data / sigma, np.zeros(len(penalty))))
    return matrix, target


def fit(data, x, lam, positive=True):
    matrix, target = stacked_problem(data, x, lam)
    if positive:
        g = nnls(matrix, target, maxiter=5000)[0]
    else:
        g = np.linalg.lstsq(matrix, target, rcond=None)[0]
    chi2 = np.sum((matrix[:n_channels] @ g - target[:n_channels]) ** 2)
    return g, chi2


# Smoothing strength: allow chi-squared to rise by sqrt(2 N).
lam_weak = 1.0
g_rough, chi2_rough = fit(absorption, x_true, lam_weak)
chi2_target = chi2_rough + np.sqrt(2 * n_channels)
low, high = 0.0, 9.0
assert fit(absorption, x_true, 10 ** high)[1] > chi2_target
for _ in range(22):
    middle = (low + high) / 2
    if fit(absorption, x_true, 10 ** middle)[1] < chi2_target:
        low = middle
    else:
        high = middle
lam = 10 ** ((low + high) / 2)
g_right, chi2_right = fit(absorption, x_true, lam)
assert abs(chi2_right - chi2_target) < 0.1
chi2_path = [fit(absorption, x_true, 10.0 ** k)[1] for k in range(0, 9)]
assert np.all(np.diff(chi2_path) > -1e-3)

# Optimality, uniqueness and quality of the recovered distribution.
matrix, target = stacked_problem(absorption, x_true, lam)
gradient = matrix.T @ (matrix @ g_right - target)
gradient_scale = np.max(abs(matrix.T @ target))
assert np.min(g_right) >= 0
assert np.min(gradient) > -1e-6 * gradient_scale
assert np.max(abs(gradient[g_right > 0])) < 1e-6 * gradient_scale
assert np.linalg.matrix_rank(matrix) == len(fields)


def density(g):
    return g / (g.sum() * field_step)


def area_between(g, lower, upper):
    inside = (fields >= lower) & (fields <= upper)
    return g[inside].sum() / g.sum()


main = (fields >= 16) & (fields <= 34)
found_mean = np.average(fields[main], weights=g_right[main])
found_sd = np.sqrt(np.average((fields[main] - found_mean) ** 2,
                              weights=g_right[main]))
found_total = g_right.sum() * field_step
rms_smooth = np.sqrt(np.mean((density(g_right) - true_density) ** 2))
rms_rough = np.sqrt(np.mean((density(g_rough) - true_density) ** 2))
assert abs(found_mean - mean_field) < 0.3
assert abs(found_sd - field_sd) < 0.5
assert abs(found_total / total_area - 1) < 0.04
assert rms_smooth < rms_rough

# Signed false distribution must reproduce the true spectrum with wrong x.
scale = (4 + x_low) / (4 + x_true)
excess = x_true - x_low
signed_spectrum = scale * gaussian_spectrum(mean_field, field_sd, x_low)
signed_area = scale
for n in range(20):
    for j in range(n + 1):
        coefficient = (scale * excess / 3 * (-1) ** n * comb(n, j)
                       * (x_low / 3) ** j * (1 / 3) ** (n - j))
        ratio = r2 ** (j + 1) * r3 ** (n - j)
        signed_spectrum += coefficient * gaussian_spectrum(
            ratio * mean_field, ratio * field_sd, x_low)
        signed_area += coefficient
signed_spectrum += (1 - signed_area) * gaussian_spectrum(0, 0, x_low)
replica_error = np.max(abs(total_area * signed_spectrum - clean))
assert replica_error < 1e-6

# Effects of wrong intensity ratios on the nonnegative solution.
g_low, chi2_low = fit(absorption, x_low, lam)
g_high, chi2_high = fit(absorption, x_high, lam)


def ghost_peak(g, center):
    window = np.where((fields >= 0.40 * center)
                      & (fields <= 0.72 * center))[0]
    index = window[np.argmax(g[window])]
    assert window[0] < index < window[-1]
    return fields[index]


ghost_field = ghost_peak(g_low, mean_field)
ghost_areas = [area_between(g, 10, 18) for g in (g_right, g_low, g_high)]
lowest_areas = [area_between(g, 0, 8) for g in (g_right, g_low, g_high)]
assert abs(ghost_field - r2 * mean_field) < 1.5
assert ghost_areas[1] > 0.08
assert ghost_areas[0] < 0.04 and ghost_areas[2] < 0.05

other_centers, other_ghosts = (20.0, 30.0), []
for center in other_centers:
    data = total_area * gaussian_spectrum(center, 0.1 * center, x_true)
    peak = ghost_peak(fit(data, x_low, lam)[0], center)
    assert abs(peak - r2 * center) < 1.5
    other_ghosts.append(peak)

# With weak smoothing (lam = 1), it is positivity that exposes the wrong ratio.
# At the chosen lam, used for the scan, the smoothness penalty also contributes.
chi2_free = fit(absorption, x_low, lam_weak, positive=False)[1]
chi2_positive = fit(absorption, x_low, lam_weak)[1]
assert chi2_free < n_channels + 5 * np.sqrt(2 * n_channels)
assert chi2_positive > chi2_free + 100
x_scan = np.arange(1.5, 4.01, 0.25)
chi2_scan = np.array([fit(absorption, x, lam)[1] for x in x_scan])
x_best = x_scan[np.argmin(chi2_scan)]
assert abs(x_best - x_true) <= 0.25

print(f"ground, excited moments: {mu_ground:.3f}, {mu_excited:.3f} mu_N")
print(f"transition energy: {gamma_kev:.1f} keV")
print(f"slopes a1, a2, a3: {a1:.5f}, {a2:.5f}, {a3:.5f} mm/s/T")
print(f"ratios r2, r3: {r2:.4f}, {r3:.4f}")
print(f"angle for true x: {np.degrees(theta):.2f} degrees")
print(f"true x, low x, high x: {x_true:.1f}, {x_low:.1f}, {x_high:.1f}")
print(f"true mean, standard deviation: {mean_field:.1f}, {field_sd:.1f} T")
print(f"line full width: {linewidth:.2f} mm/s")
print(f"absorption area: {total_area:.2f} mm/s")
print(f"baseline: {baseline} counts per channel")
print(f"channels: {n_channels}, from {velocity[0]:.1f} to "
      f"{velocity[-1]:.1f} mm/s")
print(f"field grid: {fields[0]:.1f} to {fields[-1]:.1f} T, "
      f"step {field_step:.1f} T, {len(fields)} points")
print(f"largest clean absorption: {clean.max():.4f}")
print(f"kernel discretization error: {kernel_error:.1e}")
print(f"chosen lam: {lam:.3e} T^5/(mm/s)^2")
print(f"chi2 at lam=1, at chosen lam: {chi2_rough:.1f}, {chi2_right:.1f}")
print(f"recovered main mean, sd (16-34 T): {found_mean:.2f}, {found_sd:.2f} T")
print(f"recovered absorption area: {found_total:.4f} mm/s")
print(f"rms density error, lam=1: {rms_rough:.4f} 1/T")
print(f"rms density error, chosen lam: {rms_smooth:.4f} 1/T")
print(f"signed solution main area: {scale:.4f}")
print(f"first replica: {r2 * mean_field:.2f} T, area {scale*excess/3:.4f}")
print(f"r2^2 replica: {r2**2 * mean_field:.2f} T, "
      f"area {-scale*excess*x_low/9:.4f}")
print(f"r2*r3 replica: {r2*r3*mean_field:.2f} T, area {-scale*excess/9:.4f}")
print(f"signed-solution spectrum error: {replica_error:.1e}")
print(f"false peak found with x=2: {ghost_field:.1f} T")
print("area fraction 10-18 T, x=3,2,4: "
      + ", ".join(f"{value:.4f}" for value in ghost_areas))
print("area fraction 0-8 T, x=3,2,4: "
      + ", ".join(f"{value:.4f}" for value in lowest_areas))
print(f"chi2 at chosen lam, x=3,2,4: {chi2_right:.1f}, "
      f"{chi2_low:.1f}, {chi2_high:.1f}")
print(f"chi2 for x=2, lam=1, signed / nonnegative: "
      f"{chi2_free:.1f} / {chi2_positive:.1f}")
for center, peak in zip(other_centers, other_ghosts):
    print(f"noise-free mean {center:.0f} T: false peak {peak:.1f} T, "
          f"predicted {r2 * center:.2f} T")
print("B (T): density true, fit x=3, fit x=2, fit x=4 (1/T)")
for b in (2.5, 5, 10, 12.5, 14.5, 17.5, 20, 22.5, 25, 27.5, 30):
    i = int(round(b / field_step))
    values = (true_density[i], density(g_right)[i],
              density(g_low)[i], density(g_high)[i])
    print(f"{b:.1f}: " + ", ".join(f"{value:.4f}" for value in values))
for x, chi2 in zip(x_scan, chi2_scan):
    print(f"scan x={x:.2f}: chi2 {chi2:.1f}")
print(f"best x on scan: {x_best:.2f}")
print("verified")
```

Output:

```
ground, excited moments: 0.090, -0.155 mu_N
transition energy: 14.4 keV
slopes a1, a2, a3: 0.16080, 0.09298, 0.02516 mm/s/T
ratios r2, r3: 0.5782, 0.1565
angle for true x: 67.79 degrees
true x, low x, high x: 3.0, 2.0, 4.0
true mean, standard deviation: 25.0, 2.5 T
line full width: 0.25 mm/s
absorption area: 0.30 mm/s
baseline: 250000 counts per channel
channels: 256, from -8.0 to 8.0 mm/s
field grid: 0.0 to 45.0 T, step 0.5 T, 91 points
largest clean absorption: 0.0767
kernel discretization error: 7.1e-06
chosen lam: 4.355e+05 T^5/(mm/s)^2
chi2 at lam=1, at chosen lam: 236.8, 259.5
recovered main mean, sd (16-34 T): 25.01, 2.45 T
recovered absorption area: 0.3011 mm/s
rms density error, lam=1: 0.0223 1/T
rms density error, chosen lam: 0.0015 1/T
signed solution main area: 0.8571
first replica: 14.46 T, area 0.2857
r2^2 replica: 8.36 T, area -0.1905
r2*r3 replica: 2.26 T, area -0.0952
signed-solution spectrum error: 4.8e-12
false peak found with x=2: 14.5 T
area fraction 10-18 T, x=3,2,4: 0.0042, 0.1239, 0.0000
area fraction 0-8 T, x=3,2,4: 0.0014, 0.0000, 0.0267
chi2 at chosen lam, x=3,2,4: 259.5, 1243.3, 606.0
chi2 for x=2, lam=1, signed / nonnegative: 182.0 / 1206.0
noise-free mean 20 T: false peak 12.0 T, predicted 11.56 T
noise-free mean 30 T: false peak 17.5 T, predicted 17.35 T
B (T): density true, fit x=3, fit x=2, fit x=4 (1/T)
2.5: 0.0000, 0.0000, 0.0000, 0.0000
5.0: 0.0000, 0.0000, 0.0000, 0.0083
10.0: 0.0000, 0.0000, 0.0000, 0.0000
12.5: 0.0000, 0.0004, 0.0109, 0.0000
14.5: 0.0000, 0.0013, 0.0360, 0.0000
17.5: 0.0018, 0.0003, 0.0032, 0.0000
20.0: 0.0216, 0.0222, 0.0174, 0.0175
22.5: 0.0968, 0.0963, 0.0874, 0.0859
25.0: 0.1596, 0.1549, 0.1403, 0.1347
27.5: 0.0968, 0.0981, 0.0872, 0.0906
30.0: 0.0216, 0.0217, 0.0186, 0.0206
scan x=1.50: chi2 2176.5
scan x=1.75: chi2 1708.4
scan x=2.00: chi2 1243.3
scan x=2.25: chi2 834.6
scan x=2.50: chi2 522.5
scan x=2.75: chi2 330.4
scan x=3.00: chi2 259.5
scan x=3.25: chi2 280.7
scan x=3.50: chi2 363.4
scan x=3.75: chi2 477.8
scan x=4.00: chi2 606.0
best x on scan: 3.00
verified
```
